COLLISIONAL PLASMA: CONDUCTIVITY, PERMITTIVITY, OHMIC POWER

Premises and conventions
• Electrons have charge −e (e > 0), mass m and uniform density n. Ions are immobile and neutralise them.
• The field is uniform, E(t) = E₀ cos ωt = Re[E₀ exp(−iωt)], with E₀ real, along one axis. No magnetic force acts.
• An electron collides with a gas molecule with probability ν dt in a time dt, whatever its velocity. After a collision its mean velocity is zero.
• Complex amplitudes multiply exp(−iωt); the physical quantity is the real part. With exp(+iωt) instead, every complex coefficient below is replaced by its conjugate.
• ⟨…⟩ is an average over one period. The symbol p is power per volume; P is gas pressure.


PROBLEM 1. From collisions to a friction force

(a) Find the equation of motion of the mean electron velocity u(t).
(b) Solve it for a field that has acted for a long time, and read the solution in terms of collisions.

Solution

(a) Follow the mean momentum mu through a short time dt.

A fraction 1 − ν dt of the electrons does not collide. Since ν does not depend on velocity, this group starts with the mean momentum mu of all electrons. It gains −eE dt.

The fraction ν dt that collides has zero mean momentum just afterwards. What it gains from the field in the rest of dt contributes to second order in dt. Hence

mu(t + dt) = (1 − ν dt)(mu − eE dt) + O(dt²).

Keep first order and divide by dt:

m du/dt = −eE − mνu.   (Langevin equation for the mean velocity)

(b) Multiply by exp(νt)/m:

d/dt [u exp(νt)] = −(e/m) E exp(νt).

Integrate from the distant past, where u exp(νt) → 0, and write s for the time before t:

u(t) = −(e/m) ∫₀^∞ E(t − s) exp(−νs) ds.

The factor exp(−νs) is the probability that an electron has had no collision during the last time s. The push received a time s ago therefore counts only for electrons that still remember it.


PROBLEM 2. Complex conductivity

(a) Find σ, defined by j = σE for the complex amplitudes of current density and field.
(b) Find the real current and its phase.
(c) The field is switched on at t = 0 with u(0) = 0. How does the steady oscillation set in?

Solution

(a) Put E₀ exp(−iωt) into the integral of Problem 1:

∫₀^∞ exp[−iω(t − s)] exp(−νs) ds = exp(−iωt)/(ν − iω).

The velocity amplitude is −eE₀/[m(ν − iω)]. With j = −neu,

σ = ne²/[m(ν − iω)].

Multiply numerator and denominator by ν + iω:

Re σ = (ne²/m) ν/(ν² + ω²),
Im σ = (ne²/m) ω/(ν² + ω²).

(b) The real part of the velocity is

u_s(t) = −(eE₀/m)(ν cos ωt + ω sin ωt)/(ν² + ω²).

Write σ = |σ| exp(iδ). Then

|σ| = ne²/[m√(ν² + ω²)],   tan δ = ω/ν,
j(t) = |σ|E₀ cos(ωt − δ).

The current lags the field by δ. For ν/ω → ∞ the lag tends to zero and σ to the static form ne²/(mν). For ν/ω → 0 the lag tends to a quarter period and σ to ine²/(mω).

(c) The homogeneous equation du/dt = −νu has the solution C exp(−νt). Matching u(0) = 0 gives

u(t) = u_s(t) − u_s(0) exp(−νt).

The transient decays with the time constant 1/ν, independent of ω.


PROBLEM 3. Relative permittivity

(a) Absorb the electron current into a relative permittivity ε_r.
(b) Separate its real and imaginary parts.
(c) At which density does Re ε_r vanish?

Solution

(a) The source of the magnetic field in the Ampère–Maxwell law is the conduction current plus the displacement current. Its amplitude is

σE − iωε₀E.

Set this equal to −iωε₀ε_rE. The electrons are then contained in ε_r and must not be counted again as a free current. Division by −iωε₀E gives

ε_r = 1 + iσ/(ε₀ω).

Insert σ, and use ν − iω = −i(ω + iν):

iσ/(ε₀ω) = ine²/[ε₀mω(−i)(ω + iν)] = −ne²/[ε₀mω(ω + iν)].

With the plasma frequency defined by ω_p² = ne²/(ε₀m),

ε_r = 1 − ω_p²/[ω(ω + iν)].

(b) Multiply numerator and denominator of the fraction by ω − iν:

Re ε_r = 1 − ω_p²/(ω² + ν²),
Im ε_r = νω_p²/[ω(ω² + ν²)].

Im ε_r is positive. In this time convention a positive imaginary part means absorption, as Problem 4 shows.

(c) Re ε_r = 0 requires ω_p² = ω² + ν², so

n₀ = ε₀m(ω² + ν²)/e².

For n > n₀ the real part is negative. Collisions raise this density above its collisionless value ε₀mω²/e².


PROBLEM 4. Mean ohmic power

(a) Find the mean power density p = ⟨jE⟩.
(b) Show that it equals the work done against friction.
(c) Express it through ε_r.

Solution

(a) From Problem 2,

jE = (ne²E₀²/m)(ν cos² ωt + ω sin ωt cos ωt)/(ν² + ω²).

Over a period ⟨cos² ωt⟩ = ½ and ⟨sin ωt cos ωt⟩ = 0. Hence

p = ½ Re σ E₀² = (ne²E₀²/2m) ν/(ν² + ω²).

The part of the current a quarter period behind the field takes up energy in part of the cycle and returns it in the rest.

(b) Multiply the Langevin equation by u:

d(½mu²)/dt = −eEu − mνu².

In the steady oscillation the left side averages to zero. Therefore −e⟨Eu⟩ = mν⟨u²⟩, and multiplication by n gives

p = nmν⟨u²⟩,   ⟨u²⟩ = e²E₀²/[2m²(ν² + ω²)].

The product is the result of (a). Without collisions, ν = 0, the mean power is zero.

(c) From ε_r = 1 + iσ/(ε₀ω) follows Re σ = ε₀ω Im ε_r, so

p = ½ ε₀ω Im ε_r E₀².


PROBLEM 5. The collision frequency of greatest heating

Keep n, E₀ and ω fixed and vary ν.

(a) Find the maximum of p.
(b) Find the values of ν at which p has half its maximum.
(c) Is there a corresponding maximum in ω at fixed ν > 0?

Solution

(a) Let x = ν/ω. Then

p = (ne²E₀²/2mω) x/(1 + x²).

Since 1 + x² − 2x = (1 − x)² ≥ 0, the fraction x/(1 + x²) is at most ½, with equality at x = 1. So

ν = ω,   p_max = ne²E₀²/(4mω),
p/p_max = 2x/(1 + x²).

The two factors in p = nmν⟨u²⟩ explain the maximum. For ν ≪ ω, ⟨u²⟩ hardly depends on ν, and p grows as ν. For ν ≫ ω, ⟨u²⟩ falls as 1/ν², and p falls as 1/ν. At the maximum tan δ = 1, and the current lags by one eighth of a period.

(b) 2x/(1 + x²) = ½ gives x² − 4x + 1 = 0, so

x = 2 ± √3.

The two roots have the product 1, because p/p_max is unchanged when x is replaced by 1/x.

(c) No maximum at ω > 0. At fixed ν, n and E₀ the factor ν/(ν² + ω²) decreases steadily as ω grows from zero.


PROBLEM 6. The same plasma at fixed current

The maximum at ν = ω belongs to a fixed field amplitude. Keep n and ω fixed and find p(ν)
(a) for a fixed amplitude J of the conduction current density;
(b) for a fixed amplitude J_t of the total current density, conduction plus displacement, with ω ≠ ω_p.

Solution

(a) Now E₀ = J/|σ|, and

p = ½J² Re σ/|σ|² = mνJ²/(2ne²).

The power rises in proportion to ν and has no maximum.

(b) The total current amplitude is (σ − iωε₀)E₀. Factor out σ:

σ − iωε₀ = σ[1 − iωε₀/σ],
iωε₀/σ = iω(ν − iω)/ω_p² = ω²/ω_p² + iων/ω_p².

Hence

p = [mJ_t²/(2ne²)] ν/[(1 − ω²/ω_p²)² + (ων/ω_p²)²].

A function ν/(A² + B²ν²) with positive A and B is largest at ν = A/B. Here this gives

ν_t = |ω_p² − ω²|/ω.

In a planar gap the total current density is the same at every cross-section, because its divergence vanishes. Case (b) is then the plasma layer of a gap driven by a prescribed current.


PROBLEM 7. H₂ at 100 Pa, driven at 13.56 MHz

Model the gas as ideal at an assumed temperature of 300 K. Take an assumed, velocity-independent rate coefficient k_m = 10⁻¹³ m³/s for electron momentum loss, so that ν = Nk_m with N the molecular density. Assume further n = 10¹⁶ m⁻³ and E₀ = 1000 V/m. The numbers below are those of this model.

Find (a) ν/ω, (b) σ, (c) ε_r, (d) p and its ratio to p_max.

Solution

(a) N = P/(k_BT) = 2.41 × 10²² m⁻³, which gives

ν = Nk_m = 2.41 × 10⁹ s⁻¹,
ω = 2πf = 8.52 × 10⁷ s⁻¹,
x = ν/ω = 28.3.

The time constant of the transient is 1/ν = 0.414 ns, shorter than the period of 73.7 ns.

(b) The formulas of Problem 2 give

Re σ = 0.117 S/m,
Im σ = 0.00411 S/m,
δ = 2.02°.

Re σ lies below the static value ne²/(mν) by the fraction 1/(1 + x²), which is 0.12 percent.

(c) The plasma frequency is ω_p = 5.64 × 10⁹ s⁻¹, and

Re ε_r = −4.45,
Im ε_r = 155.

The real part is negative because n exceeds n₀ = 1.83 × 10¹⁵ m⁻³. The ratio of conduction to displacement current amplitude is |σ|/(ε₀ω) = 155.

(d) The mean power density is

p = (ne²E₀²/2m) ν/(ν² + ω²) = 5.83 × 10⁴ W/m³.

At the same n, E₀ and ω the maximum would be

p_max = ne²E₀²/(4mω) = 8.27 × 10⁵ W/m³,

so p/p_max = 0.0705. The discharge lies on the collisional side of the maximum, x > 1. Divided by nν, the power gives the mean work per collision, m⟨u²⟩ = 15.1 meV.


PROBLEM 8. Which pressure heats most?

Vary P in the model of Problem 7 with T, k_m, n and ω fixed.

(a) Find the pressure P* of greatest power at fixed E₀, and the two half-power pressures.
(b) Tabulate x, δ and p/p_max.
(c) By what factor does p change from 100 Pa to P* at fixed E₀, at fixed J, and at fixed J_t?

Solution

(a) Since ν = Pk_m/(k_BT), the condition ν = ω gives

P* = ωk_BT/k_m = 3.53 Pa.

At any other pressure x = P/P*. The half-power pressures are

(2 − √3)P* = 0.946 Pa,
(2 + √3)P* = 13.2 Pa.

The operating pressure of 100 Pa is above the upper one.

(b) With δ = arctan(1/x) and p/p_max = 2x/(1 + x²):

P / Pa | x = ν/ω | δ / degrees | p/p_max
1 | 0.283 | 74.2 | 0.525
3.53 | 1 | 45.0 | 1
10 | 2.83 | 19.4 | 0.628
100 | 28.3 | 2.02 | 0.0705

(c) Let x be the value at 100 Pa.

Fixed E₀: the factor is (1 + x²)/(2x) = 14.2. The power rises.

Fixed J: p is proportional to ν, and the factor is 1/x = 0.0353. The power falls.

Fixed J_t: the formula of Problem 6(b), evaluated at ν = ω and at ν = xω, gives the factor 0.0353. The power falls here too. Its maximum lies at ν_t = 3.73 × 10¹¹ s⁻¹, which corresponds to a pressure of 1.55 × 10⁴ Pa, above the operating pressure.

The same change of pressure thus raises or lowers the heating according to which amplitude is held. The rule "greatest power at ν = ω" requires fixed E₀, n and ω.